One level in a p-channel, and the atomically thin channel built from it

Premises and signs

I take a hole sheet between a bottom gate and a top gate, a model of a monolayer WSe2 p-channel on hBN. The smallest version has a single energy level. I solve that first, and then stack levels until the sheet has the constant density of states of a two-dimensional parabolic band.

x runs from the source at 0 to the drain at L, and W is the width. The sheet density of holes is n, each with charge +q. V(x) is the electron-energy quasi-Fermi level at x minus that at the source, divided by q. Hence V = 0 at the source, and at the drain V = VD, the source potential minus the drain potential. The contacts are ideal, so that these end values are the terminal values. Current counts as positive when holes move from source to drain.

Let qψ be the valence edge minus the source Fermi level, and let η = (valence edge − local quasi-Fermi level)/kT. Then

kT η = q(ψ − V).

Gate k has capacitance Ck per area. Uk is the source potential minus the gate potential, less an offset chosen so that this gate carries no charge at ψ = Uk. Fixed charge sits in the offsets. I use the gradual-channel premise, in which the gates alone balance the sheet charge at each x:

q n = C1(U1 − ψ) + C2(U2 − ψ) = C(U − ψ), with C = C1 + C2 and U = (C1U1 + C2U2)/C.

U is the effective gate voltage. Eliminating ψ gives the charge control

U − V = (kT/q) η + q n/C.   (a)

For transport I assume a constant mobility μ, a steady state, and no generation or recombination. The current, the same at every x, is

I = W q μ n dV/dx.   (b)

The current before any spectrum is chosen

At fixed U, equation (a) gives q dV = −kT dη − (q²/C) dn. I insert this in (b) and integrate along the channel, with s for source and d for drain:

I = μ(W/L) [ q²(ns² − nd²)/(2C) + kT ∫ n dη ], the integral running from ηd to ηs.   (c)

The first term is drift, because q dψ = −(q²/C) dn. The second is diffusion. What remains is to supply n(η).

The smallest model: one level

Let the sheet have g places per area, all at the valence edge, each holding either no hole or one. I assign the constant μ of (b) to these holes as a premise. A place has the grand partition sum 1 + exp(η), and its mean occupation is the derivative of the logarithm of that sum:

n = g/(1 + exp(−η)), or η = ln[n/(g − n)].

The integral in (c) is therefore g ln(1 + exp(η)) taken between the ends. With 1 + exp(η) = g/(g − n), the whole solution is

U − V = (kT/q) ln[n/(g − n)] + q n/C,

I = μ(W/L) { q²(ns² − nd²)/(2C) + kT g ln[(g − nd)/(g − ns)] }.

This already has both parts of the result: an inverted occupation law in series with a capacitor, and a current that is the difference of one function between the two ends.

A bias that closes in elementary terms

I prescribe η at the ends and let (a) tell me the voltages. Take r = (1 + √5)/2, which obeys r² = 1 + r, and write ℓ = ln r. I set ηs = ℓ and ηd = −ℓ. Then

ns = g/r, nd = g/r², ns + nd = g, ns − nd = g/r³.

So ns² − nd² = g²/r³, and the logarithm in the current is ℓ. With the dimensionless charging ratio λ = q²g/(C kT),

I = μ(W/L) kT g [ λ/(2r³) + ℓ ],
VD = (kT/q)(2ℓ + λ/r³),
U = (kT/q)(ℓ + λ/r).

From one level to the band

For a parabolic band of mass m, spin factor gs and valley factor gv, the states inside a circle of radius k number gs gv k²/(4π) per area. The hole energy is ħ²k²/(2m), so the density of states is gs gv m/(2πħ²), independent of energy. An energy interval kT contains

N = gs gv m kT/(2πħ²)

places per area. I cut the band into levels at depth ε kT below the valence edge, each with N dε places. Such a level sees η − ε in place of η. Adding up the one-level results gives

n = N ∫₀^∞ dε/(1 + exp(ε − η)) = N ln(1 + exp(η)),

∫ n dη from −∞ to η = N ∫₀^∞ ln(1 + exp(η − ε)) dε = N F1(η), with F1(η) = −Li2(−exp(η)).

Inverting the first line gives η = ln(exp(n/N) − 1). Equations (a) and (c) become the general statement:

U − V = (kT/q) ln(exp(n/N) − 1) + q n/C,

I = μ(W/L) [ q²(ns² − nd²)/(2C) + kT N (F1(ηs) − F1(ηd)) ].

The diffusion terms of the levels add one by one. The drift terms do not: the levels share one capacitor, so the square of the total density enters, cross terms included.

The same bias in the band

I keep ηs = ℓ and ηd = −ℓ. Now 1 + r = r² and 1 + 1/r = r, so ns = 2Nℓ and nd = Nℓ. The source holds twice the drain density.

For F1 at the drain I need Li2(−1/r). Three dilogarithm identities, those of Landen, duplication and Euler, read at this argument:

Li2(−1/r) + Li2(1/r²) = −ℓ²/2,
Li2(1/r) + Li2(−1/r) = Li2(1/r²)/2,
Li2(1/r) + Li2(1/r²) = π²/6 − 2ℓ².

Eliminating Li2(1/r) and Li2(−1/r) leaves Li2(1/r²) = π²/15 − ℓ², hence

F1(−ℓ) = π²/15 − ℓ²/2.

For the source I use a reflection. The derivative of F1(η) + F1(−η) is ln(1 + exp(η)) − ln(1 + exp(−η)) = η, and the sum at η = 0 is 2 · π²/12. So

F1(η) + F1(−η) = π²/6 + η²/2,   (d)

which gives F1(ℓ) = π²/10 + ℓ². With λ = q²N/(C kT),

I = μ(W/L) kT N [ 3λℓ²/2 + π²/30 + 3ℓ²/2 ],
VD = (kT/q)(2 + λ)ℓ,
U = (kT/q)(1 + 2λ)ℓ.

Numbers

The temperature is 300 K and W/L = 2. The following are assumed parameters of the model: gs = 1, gv = 2, m = 0.5 electron masses, μ = 50 cm²/(V s), a relative permittivity of 4 for both insulators, and thicknesses of 5 nm below and 2 nm above the sheet. I treat each insulator as a parallel-plate capacitor. This gives

N = 5.40 × 10¹² cm⁻²,
C = 0.0248 F/m²,
λ = 13.5.

To compare like with like I give the single level g = N places. Between it and the band I put a ladder of ten levels, each with N places, at depths (j + 1/2) kT with j = 0 to 9. Equation (c) holds for the ladder too, with n and ∫ n dη as sums over its levels. All three channels have the same η at the ends, so their terminal voltages differ.

One level:
ns/N = 0.618, nd/N = 0.382
U = 0.228 V, VD = 0.107 V
I = 4.64 × 10⁻⁶ A

Ten levels:
ns/N = 0.952, nd/N = 0.471
U = 0.345 V, VD = 0.193 V
I = 1.18 × 10⁻⁵ A

Band:
ns/N = 0.962, nd/N = 0.481
U = 0.348 V, VD = 0.193 V
I = 1.20 × 10⁻⁵ A

The ten-level current lies within 2 percent of the band current. Drift supplies a fraction 0.768 of the current in the one-level channel and 0.874 in the band.

Emptying the drain

Now I hold U fixed and let VD grow without bound. By (a), ηd → −∞ and nd → 0, while the source state stays as it was. The drain terms vanish from the current:

one level: I → μ(W/L) kT N [ λ/(2r²) + 2ℓ ] = 7.92 × 10⁻⁶ A,
band: I → μ(W/L) kT N [ 2λℓ² + π²/10 + ℓ² ] = 1.67 × 10⁻⁵ A.

The approach to these values follows from integrating (b) along the channel and differentiating with respect to VD: dI/dVD = μ(W/L) q nd. The output conductance measures the hole density at the drain, in either model.

Where the two spectra agree and where they part

Dilute end, η → −∞ at both contacts. With g = N, both densities tend to N exp(η), and so do N ln(1 + exp(η)) and N F1(η), the two diffusion functions. The leading currents are then the same:

I → μ(W/L) [ q²(ns² − nd²)/(2C) + kT(ns − nd) ].

Here the spacing of levels inside the band has dropped out, and one level carries the full content of the general statement.

Filled end, η → ∞ at the source and an empty drain. The single level stops at n = g. In the band, n/N grows as η, and by (d) F1 grows as η²/2. To leading order

I → μ(W/L) (q²ns²/2)(1/C + 1/Cq), with Cq = q²N/kT = q² gs gv m/(2πħ²).

The diffusion term has turned into the charging energy of a second capacitor in series with the gates, and λ = Cq/C compares the two. The single level cannot show this, because its density has a ceiling. The band can, because each further interval kT brings another N places.